# How fast does an electron in GaAs emit a polar optical phonon?: test program

```python
"""
Result under test: emission rate of polar optical phonons by a band electron,
    1/tau = 2 alpha omega (N+1) arccosh(sqrt(x)) / sqrt(x),   x = E/(hbar omega) > 1
E: electron energy from the band edge; omega: phonon angular frequency;
N: thermal phonon number; alpha: dimensionless Froehlich coupling constant,
    alpha = e^2/(4 pi eps0 hbar) sqrt(m/(2 hbar omega)) (1/eps_inf - 1/eps_s).
Squared coupling per mode: |M_q|^2 = C/(V q^2), with
    C = e^2 hbar omega (1/eps_inf - 1/eps_s)/(2 eps0).
Reduced units, where used: energy hbar omega, length L = sqrt(hbar/(2 m omega)),
so that an electron of wave number k has energy k^2.
Material inputs are rough two-figure values for GaAs.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

hbar, e, eps0, kB = const.hbar, const.e, const.epsilon_0, const.k
meV = 1e-3 * e
mass_ratio, phonon_meV, eps_inf, eps_s = 0.067, 36.0, 11.0, 13.0
temperature = 300.0
mass = mass_ratio * const.m_e
phonon_energy = phonon_meV * meV
omega = phonon_energy / hbar
length = np.sqrt(hbar / (2 * mass * omega))


def coupling_constant(eps_static):
    return (e**2 / (4 * np.pi * eps0 * hbar)
            * np.sqrt(mass / (2 * phonon_energy))
            * (1 / eps_inf - 1 / eps_static))


alpha = coupling_constant(eps_s)
C = e**2 * phonon_energy * (1 / eps_inf - 1 / eps_s) / (2 * eps0)
N_300 = 1 / np.expm1(phonon_energy / (kB * temperature))


def shape(x):
    return np.arccosh(np.sqrt(x)) / np.sqrt(x)


def formula_rate(x, N=0.0, coupling=alpha):
    return 2 * coupling * omega * (N + 1) * shape(x)


def shell_rate(x, N=0.0):
    """Golden rule in SI units, integrated over final directions."""
    k = np.sqrt(2 * mass * x * phonon_energy) / hbar
    p = np.sqrt(2 * mass * (x - 1) * phonon_energy) / hbar
    r = p / k
    angular = quad(lambda mu: 2 * np.pi / (1 + r * r - 2 * r * mu),
                   -1, 1, epsabs=0, epsrel=1e-10)[0] / k**2
    return (2 * np.pi / hbar * C * (N + 1) / (2 * np.pi)**3
            * mass * p / hbar**2 * angular)


# Two static charges coupled to a pair of modes q and -q: energy by diagonalization
def pair_ground_energy(density, M=0.3, size=14):
    b = np.diag(np.sqrt(np.arange(1, size)), 1)
    one = np.eye(size)
    b1, b2 = np.kron(b, one), np.kron(one, b)
    H = b1.T @ b1 + b2.T @ b2 + M * (
        density * (b1 + b2.T) + np.conj(density) * (b2 + b1.T))
    return np.linalg.eigvalsh(H)[0]


phase = 0.7
mediated = (pair_ground_energy(1 + np.exp(1j * phase))
            - 2 * pair_ground_energy(1.0 + 0j))
assert abs(mediated + 4 * 0.3**2 * np.cos(phase)) < 1e-6

# Summed over all modes, this must change the screening from eps_inf to eps_s
distance = 5e-9
radial = float(mp.quadosc(mp.sinc, [0, mp.inf], omega=1))
phonon_part = -(2 * C / phonon_energy) * radial / (2 * np.pi**2 * distance)
screening_change = (e**2 / (4 * np.pi * eps0 * distance)
                    * (1 / eps_s - 1 / eps_inf))
assert abs(phonon_part / screening_change - 1) < 1e-8

# Same coupling written with alpha
assert abs(4 * np.pi * alpha * phonon_energy**2 * length / C - 1) < 1e-10

# Boltzmann average of the emission factor n+1
n = np.arange(400)
weights = np.exp(-n * phonon_energy / (kB * temperature))
assert abs(np.sum((n + 1) * weights) / np.sum(weights) - (N_300 + 1)) < 1e-10

# Rate formula against integration over final directions
for x in (1.05, 1.5, 2.0, 4.0, 8.0):
    assert abs(shell_rate(x, N_300) / formula_rate(x, N_300) - 1) < 1e-7


# Rate formula against a sum over all phonons with a narrow Gaussian for the delta
def broadened_rate(x, width=0.03, points=2000):
    k = np.sqrt(x)
    dq = (2 * k + 1) / points
    q = ((np.arange(points) + 0.5) * dq)[:, None]
    mu = (-1 + (np.arange(points) + 0.5) * 2 / points)[None, :]
    mismatch = q**2 - 2 * k * q * mu + 1
    delta = np.exp(-0.5 * (mismatch / width)**2) / (width * np.sqrt(2 * np.pi))
    return 2 * alpha * omega * delta.sum() * dq * 2 / points


# finite Gaussian width shifts the result by a fraction of a percent
for x in (1.5, 3.0, 6.0):
    assert abs(broadened_rate(x) / formula_rate(x) - 1) < 5e-3

# Square-root onset at threshold
x_near = 1.0005
onset = 2 * alpha * omega * np.sqrt(x_near - 1)
assert abs(shell_rate(x_near) / onset - 1) < 1e-3

# Fastest emission: condition u tanh(u) = 1 against direct maximization
u_best = brentq(lambda u: u * np.tanh(u) - 1, 0.5, 2)
x_best = np.cosh(u_best)**2
direct = minimize_scalar(lambda x: -shell_rate(x) / omega,
                         bounds=(1.1, 8), method="bounded",
                         options={"xatol": 1e-7})
assert abs(direct.x - x_best) < 1e-3
assert abs(-direct.fun * omega / formula_rate(x_best) - 1) < 1e-7


# Decay of the electron state at zero temperature, in a model cut off at one phonon
def evolved_rate(coupling, x, t_start, t_end):
    k, dy = np.sqrt(x), 0.03
    y = (np.arange(1400) + 0.5) * dy
    p = np.sqrt(y)
    strength = coupling / (2 * np.pi * k) * np.log(np.abs((k + p) / (k - p)))
    H = np.diag(np.concatenate(([x], 1 + y)))
    H[0, 1:] = H[1:, 0] = np.sqrt(strength * dy)
    levels, states = np.linalg.eigh(H)
    survival = [abs(np.sum(states[0]**2 * np.exp(-1j * levels * t)))**2
                for t in (t_start, t_end)]
    return np.log(survival[0] / survival[1]) / (t_end - t_start)


x_decay = 3.0
ratio_full = evolved_rate(alpha, x_decay, 10, 30) / (
    formula_rate(x_decay) / omega)
ratio_weak = evolved_rate(alpha / 5, x_decay, 10, 60) / (
    formula_rate(x_decay, coupling=alpha / 5) / omega)
# the one-phonon cutoff lets the coupling lower the initial level but not the final
# ones; this mismatch causes most of the deviation, which is of order alpha, so the
# deviation does not measure the error of the golden rule
assert abs(ratio_full - 1) < 0.08
assert abs(ratio_weak - 1) < 0.02
assert abs(ratio_weak - 1) < abs(ratio_full - 1)

# Worked example
ps = 1e-12
x_work = 2.0
k_work = np.sqrt(2 * mass * x_work * phonon_energy) / hbar
root = np.sqrt(1 - 1 / x_work)
q_low, q_high = k_work * (1 - root), k_work * (1 + root)
x_half = brentq(lambda x: shape(x) - shape(x_best) / 2, 1.0, x_best)

print(f"Effective mass (rough input): {mass_ratio:.3f} electron masses")
print(f"Phonon energy (rough input): {phonon_meV:.0f} meV")
print(f"High-frequency dielectric constant (rough input): {eps_inf:.0f}")
print(f"Static dielectric constant (rough input): {eps_s:.0f}")
print(f"Difference of inverse constants: {1/eps_inf - 1/eps_s:.5f}")
print(f"Phonon angular frequency omega: {omega:.3e} 1/s")
print(f"Inverse frequency 1/omega: {1/omega/ps:.4f} ps")
print(f"Froehlich constant alpha: {alpha:.4f}")
print(f"Quick estimate 1/(alpha omega): {1/(alpha*omega)/ps:.3f} ps")
print(f"Phonon length L: {length*1e9:.2f} nm")
print(f"Temperature of the warm case: {temperature:.0f} K")
print(f"Phonon number N at 300 K: {N_300:.3f}")
print(f"Example electron energy: {x_work*phonon_meV:.0f} meV")
print(f"Example wave number k: {k_work*1e-9:.4f} 1/nm")
print(f"Smallest phonon wave number: {q_low*1e-9:.4f} 1/nm")
print(f"Largest phonon wave number: {q_high*1e-9:.4f} 1/nm")
print(f"Logarithm ln(q_high/q_low): {np.log(q_high/q_low):.4f}")
print(f"Example rate at 0 K: {formula_rate(x_work):.3e} 1/s")
print(f"Example time at 0 K: {1/formula_rate(x_work)/ps:.3f} ps")
print(f"Example rate at 300 K: {formula_rate(x_work, N_300):.3e} 1/s")
print(f"Example time at 300 K: {1/formula_rate(x_work, N_300)/ps:.3f} ps")
for energy in (36.1, 37, 40, 50, 100, 150, 200, 300):
    x = energy / phonon_meV
    print(f"E = {energy:5.1f} meV: time {1/formula_rate(x)/ps:.3f} ps at 0 K, "
          f"{1/formula_rate(x, N_300)/ps:.3f} ps at 300 K")
print(f"Root of u tanh(u) = 1: {u_best:.4f}")
print(f"Energy of fastest emission / phonon energy: {x_best:.3f}")
print(f"Energy of fastest emission: {x_best*phonon_meV:.0f} meV")
print(f"Largest rate / (alpha omega (N+1)): {2*shape(x_best):.4f}")
print(f"Shortest time at 0 K: {1/formula_rate(x_best)/ps:.3f} ps")
print(f"Shortest time at 300 K: {1/formula_rate(x_best, N_300)/ps:.3f} ps")
print("Excess over threshold where time is twice the shortest: "
      f"{(x_half-1)*phonon_meV:.1f} meV")
for eps_trial in (12.5, 13.5):
    a = coupling_constant(eps_trial)
    print(f"Static constant {eps_trial}: alpha {a:.4f}, shortest time at 0 K "
          f"{1/formula_rate(x_best, coupling=a)/ps:.3f} ps")
print("Largest 1/(omega tau) at 0 K: "
      f"{formula_rate(x_best)/omega:.3f}")
print("Largest 1/(omega tau) at 300 K: "
      f"{formula_rate(x_best, N_300)/omega:.3f}")
print(f"Energy in the decay test: {x_decay*phonon_meV:.0f} meV")
print(f"Evolved rate / golden rule, full alpha, 0 K: {ratio_full:.3f}")
print(f"Evolved rate / golden rule, alpha/5, 0 K: {ratio_weak:.3f}")
print("every check passed")
```

Running it gives:

```
Effective mass (rough input): 0.067 electron masses
Phonon energy (rough input): 36 meV
High-frequency dielectric constant (rough input): 11
Static dielectric constant (rough input): 13
Difference of inverse constants: 0.01399
Phonon angular frequency omega: 5.469e+13 1/s
Inverse frequency 1/omega: 0.0183 ps
Froehlich constant alpha: 0.0704
Quick estimate 1/(alpha omega): 0.260 ps
Phonon length L: 3.97 nm
Temperature of the warm case: 300 K
Phonon number N at 300 K: 0.331
Example electron energy: 72 meV
Example wave number k: 0.3558 1/nm
Smallest phonon wave number: 0.1042 1/nm
Largest phonon wave number: 0.6074 1/nm
Logarithm ln(q_high/q_low): 1.7627
Example rate at 0 K: 4.798e+12 1/s
Example time at 0 K: 0.208 ps
Example rate at 300 K: 6.384e+12 1/s
Example time at 300 K: 0.157 ps
E =  36.1 meV: time 2.469 ps at 0 K, 1.856 ps at 300 K
E =  37.0 meV: time 0.794 ps at 0 K, 0.597 ps at 300 K
E =  40.0 meV: time 0.418 ps at 0 K, 0.314 ps at 300 K
E =  50.0 meV: time 0.260 ps at 0 K, 0.195 ps at 300 K
E = 100.0 meV: time 0.197 ps at 0 K, 0.148 ps at 300 K
E = 150.0 meV: time 0.198 ps at 0 K, 0.149 ps at 300 K
E = 200.0 meV: time 0.204 ps at 0 K, 0.153 ps at 300 K
E = 300.0 meV: time 0.218 ps at 0 K, 0.164 ps at 300 K
Root of u tanh(u) = 1: 1.1997
Energy of fastest emission / phonon energy: 3.277
Energy of fastest emission: 118 meV
Largest rate / (alpha omega (N+1)): 1.3255
Shortest time at 0 K: 0.196 ps
Shortest time at 300 K: 0.147 ps
Excess over threshold where time is twice the shortest: 4.7 meV
Static constant 12.5: alpha 0.0549, shortest time at 0 K 0.251 ps
Static constant 13.5: alpha 0.0847, shortest time at 0 K 0.163 ps
Largest 1/(omega tau) at 0 K: 0.093
Largest 1/(omega tau) at 300 K: 0.124
Energy in the decay test: 108 meV
Evolved rate / golden rule, full alpha, 0 K: 0.966
Evolved rate / golden rule, alpha/5, 0 K: 0.993
every check passed
```
